# Why a Thomas-Fermi metal can repel a nearby charge in a semiconductor

**Q.** I have a fixed ion in a semiconductor, close to a metal contact. The image picture says that the metal attracts it. How can a model metal that screens perfectly well repel it at short range?

**A.** The image picture treats the metal as a perfect conductor for every spatial variation of the field. A Thomas-Fermi metal is one only for slow variations. For rapid ones it polarizes less than the semiconductor does, and a charge is repelled by a less polarizable neighbour. The distance of the ion decides which variations matter.

**Q.** Please show that from the equations. What is the model?

**A.** The semiconductor fills $z>0$ with a local permittivity $\varepsilon>1$, and the metal fills $z<0$ with background permittivity 1. The wall is sharp, and the charge $q$ is fixed at $z=d$. I use Gaussian atomic units.

In the metal a potential $\phi$ changes the electron density by $\phi\,dn/d\mu$. With $n=k_F^3/3\pi^2$ and $\mu=k_F^2/2$, $dn/d\mu=k_F/\pi^2$. Electrons are negative, so the mobile charge density is $\rho=-\phi k_F/\pi^2$, and $\nabla^2\phi=-4\pi\rho$ becomes
$$\nabla^2\phi=\kappa^2\phi,\qquad \kappa^2=4k_F/\pi .$$

Now resolve the potential into waves of wave number $k$ along the interface. In the metal the decaying solution is $Ae^{Qz}$ with $Q=\sqrt{k^2+\kappa^2}$. In the semiconductor
$$\phi_k(z)=\frac{2\pi q}{\varepsilon k}\left[e^{-k|z-d|}+R\,e^{-k(z+d)}\right].$$
The first term has the slope jump $-4\pi q/\varepsilon$ that the point charge requires; the second is the response of the interface.

Continuity of $\phi$ at $z=0$ gives $A=(2\pi q/\varepsilon k)e^{-kd}(1+R)$. Continuity of $\varepsilon\,\partial_z\phi$ gives $\varepsilon k(1-R)=Q(1+R)$, so
$$R(k)=\frac{\varepsilon k-Q}{\varepsilon k+Q}.$$

**Q.** Where is the competition between the two materials in this formula?

**A.** If the metal were a dielectric of permittivity $\varepsilon'$, its potential would decay as $e^{kz}$, and $Q$ in the matching condition would be replaced by $\varepsilon'k$. At wave number $k$ the metal therefore acts as a dielectric with
$$\varepsilon'(k)=\frac Qk=\sqrt{1+\frac{\kappa^2}{k^2}} .$$
This is huge for small $k$ and tends to 1 for large $k$. It equals $\varepsilon$ at $k_0=\kappa/\sqrt{\varepsilon^2-1}$. Below $k_0$ the metal is the more polarizable side and $R<0$; above $k_0$ the semiconductor is, and $R>0$.

**Q.** How does that become a force?

**A.** The induced potential at the charge is the sum over waves,
$$\phi_{\rm ind}=\int_0^\infty\frac{k\,dk}{2\pi}\,\frac{2\pi q}{\varepsilon k}R\,e^{-2kd}=\frac q\varepsilon\int_0^\infty R\,e^{-2kd}dk .$$
It grows in proportion to the charge. Building the charge up from zero therefore costs half of $q\phi_{\rm ind}$:
$$W=\frac{q^2}{2\varepsilon}\int_0^\infty R\,e^{-2kd}dk,\qquad F=-\frac{dW}{dd}=\frac{q^2}{\varepsilon}\int_0^\infty kR\,e^{-2kd}dk .$$
$W$ vanishes at infinite distance, and positive $F$ is repulsion.

With $x=2kd$, $W=(q^2/4\varepsilon d)\int_0^\infty R(x/2d)e^{-x}dx$. Far away $R\to-1$, and near the wall $R\to R_0=(\varepsilon-1)/(\varepsilon+1)$. Hence
$$W\to-\frac{q^2}{4\varepsilon d}\ (d\to\infty),\qquad W\to+\frac{q^2(\varepsilon-1)}{4\varepsilon(\varepsilon+1)d}\ (d\to0).$$

The next term at long range comes from $R=-1+2\varepsilon k/(\varepsilon k+Q)\approx-1+2\varepsilon k/\kappa$. It gives
$$W\approx-\frac{q^2}{4\varepsilon d}\left(1-\frac{\varepsilon}{\kappa d}\right)\approx-\frac{q^2}{4\varepsilon(d+\varepsilon/\kappa)} .$$
The attraction looks as if the metal surface lay deeper by $\varepsilon/\kappa$.

**Q.** Could the force change sign several times in between?

**A.** Not in this model. Multiply $F$ by $e^{2k_0d}$ and differentiate:
$$\frac{d}{dd}\left(e^{2k_0d}F\right)=-\frac{2q^2}{\varepsilon}\int_0^\infty k(k-k_0)R\,e^{-2(k-k_0)d}dk<0,$$
because $R$ has the sign of $k-k_0$. A steadily falling function that starts positive and ends negative has one zero. Call it $d^*$. The same argument without the factor $k$ gives one zero of $W$, at a smaller distance: $W$ must pass through zero before reaching its minimum at $d^*$.

If $\varepsilon=1$, then $R=(k-Q)/(k+Q)<0$ for all $k$, and the charge is attracted everywhere. The unit background matters for the same reason: with a metal background $\varepsilon_b$, the large-$k$ limit of $\varepsilon'$ would be $\varepsilon_b$, and repulsion close to the wall would require $\varepsilon>\varepsilon_b$. Its range shrinks well before that limit: in the example below, $\varepsilon_b=4$ at the same electron density would reduce $d^*$ from 3.1 to 1.1 Å, and $\varepsilon_b=6$ to 0.4 Å. Noble metals such as copper and gold have polarizable d shells and a background well above 1, so the unit background favours the repulsion.

**Q.** The mobile electrons are surely drawn towards a positive ion. Which charge does the repelling?

**A.** The semiconductor's own bound charge at the interface. To see this, switch off the mobile electrons. Then $Q=k$ and $R=R_0>0$: the positive ion leaves positive polarization charge on the semiconductor's surface. The mobile electrons supply the rest,
$$R-R_0=\frac{(\varepsilon k-Q)(\varepsilon+1)-(\varepsilon-1)(\varepsilon k+Q)}{(\varepsilon+1)(\varepsilon k+Q)}=-\frac{2\varepsilon(Q-k)}{(\varepsilon+1)(\varepsilon k+Q)}<0 .$$
This part includes the bound charge that the mobile electrons induce in turn. It attracts at every distance.

It loses near the wall because it saturates. At large $k$, $Q-k\approx\kappa^2/2k$, so $R-R_0$ falls as $1/k^2$ and its integral stays finite at $d=0$. Its force integrand falls as $1/k$, which gives a logarithmic divergence. The bound charge repels as $1/d^2$ and wins. The cause is not a shortage of screening charge: at $k\to0$ the mobile charge is $-\kappa^2A/4\pi Q$ with $A\to4\pi q/\kappa$, a total of $-q$ for every $d$. But its amplitude at large $k$ falls as $1/k^2$: it stays spread along the wall, however close the ion comes. In the example below, more than half of it lies farther than $\varepsilon/\kappa$ from the point of the wall nearest to the ion. The bound charge contracts to a spot of width about $d$. The depth of the mobile charge in the metal matters less: if all of it were moved onto the wall, the ion in the example below ($\varepsilon=7$, $r_s=3$ bohr) would still be repelled at distances below about 2.5 Å.

**Q.** So the repulsion begins within one screening length, $1/\kappa$?

**A.** For high permittivity it reaches much further. Take $\varepsilon\gg1$ and $d$ of order $\varepsilon/\kappa$. The important $k$ are of order $\kappa/\varepsilon$, so $Q\approx\kappa$. With $y=\varepsilon k/\kappa$ and $t=2\kappa d/\varepsilon$,
$$W\approx\frac{q^2\kappa}{2\varepsilon^2}\int_0^\infty\left(1-\frac{2}{1+y}\right)e^{-ty}dy=\frac{q^2\kappa}{2\varepsilon^2}\left[\frac1t-2e^tE_1(t)\right],$$
where $E_1(t)=\int_t^\infty e^{-s}ds/s$ enters through $s=t(1+y)$. Since $(e^tE_1)'=e^tE_1-1/t$, setting $dW/dt=0$ gives $2t^2e^tE_1(t)=2t-1$. The roots are
$$d^*\approx0.780\,\frac{\varepsilon}{\kappa},\qquad d_{W=0}\approx0.305\,\frac{\varepsilon}{\kappa}.$$

**Q.** Put numbers to it, for cuprous oxide if you can.

**A.** Cu2O is cubic, so one scalar permittivity is justified; I take roughly 7. The metal is a model with $r_s=3$ bohr, for which $\kappa=1.706$ Å$^{-1}$ and $1/\kappa=0.586$ Å. Then $\varepsilon/\kappa=7/1.706=4.10$ Å and $k_0=1.706/\sqrt{48}=0.246$ Å$^{-1}$.

The full integral gives $d^*=3.13$ Å (0.313 nm); the high-permittivity law gives $0.780\times4.10=3.20$ Å. The energy is zero at 1.20 Å (0.120 nm) and has its minimum, $-0.058$ eV, at $d^*$. Between these distances the energy is negative although the force is repulsive.

The two parts of the energy show the crossover, in eV:

- At 0.5 Å: bound $+0.771$, mobile $-0.469$, total $+0.303$.
- At 3 Å: bound $+0.129$, mobile $-0.187$, total $-0.058$.
- At 10 Å: bound $+0.039$, mobile $-0.075$, total $-0.036$.

The mobile part reaches only $-0.85$ eV at the wall itself. At 30 Å the total is $-0.0151$ eV, as the shifted image predicts, against $-0.0171$ eV for the ideal image.

As a test, Poisson's equation was solved by finite differences and the energy summed over wave numbers. This gave $+0.0489$ eV at 0.94 Å and $-0.0475$ eV at 6.26 Å, in agreement with the integral for $W$ on both sides of the sign change.

**Q.** Three ångström is less than a lattice constant. Does a local permittivity mean anything there?

**A.** It is doubtful, so I let it depend on wave number: $\varepsilon(p)=1+[1/(\varepsilon-1)+p^2/q_s^2]^{-1}$. Here $q_s=2.09$ Å$^{-1}$ is the Thomas-Fermi wave number of 16 valence electrons in a cell of side 4.3 Å, with the d shell left out. The bulk potential of a unit source is then
$$v(z)=\int\frac{dp_z}{2\pi}\frac{4\pi e^{ip_zz}}{p^2\varepsilon(p)},\qquad p^2=k^2+p_z^2 .$$

Assume that the wall reflects the polarization like a mirror. The field in $z>0$ is then that of charges $q$ at $\pm d$ plus a sheet $s$ at $z=0$. The displacement just inside is $2\pi s$, since the two charges cancel there, and it must equal $-Q\phi(0)=-Q[2qv(d)+sv(0)]$. Solving for $s$ gives
$$W=\frac q2\int_0^\infty\frac{k\,dk}{2\pi}\,q\left[v(2d)-\frac{2Qv(d)^2}{2\pi+Qv(0)}\right].$$

The minimum moves out to 5.2 Å and becomes shallower, $-0.035$ eV. The divergence disappears: $W$ is 0.740 eV at the wall. The curve also acquires structure, with 0.037 eV at 0.5 Å and 0.047 eV at 1 Å, so somewhere in that interval the force is attractive again. This structure depends on $q_s$: if the 40 d electrons of the cell are counted as well, it disappears, and the minimum lies at about 4.8 Å with $-0.038$ eV. A single sign change is thus guaranteed only in the local model. I would not trust either model's details below 1 Å.

**Q.** Would I see this repulsion at a real contact?

**A.** The model does not promise it. One assumption that real contacts break is the sharp wall: metal electrons leak into the gap. For a round barrier $\Phi=1$ eV and the free-electron mass, their density decays over $1/(2\sqrt{2\Phi})$, which is 0.98 Å and longer than $1/\kappa$.

Represent the leakage by a layer of thickness $\tau=0.98$ Å in the semiconductor, with extra screening $w\kappa^2$. In it $\phi''=P^2\phi$, where $P=\sqrt{k^2+w\kappa^2/\varepsilon}$. Starting from $\varepsilon\phi'=Q\phi$ at the wall, the ratio $Y=\varepsilon\phi'/\phi$ at the outer edge is
$$Y=\varepsilon P\,\frac{Q+\varepsilon P\tanh P\tau}{\varepsilon P+Q\tanh P\tau}.$$
$Y$ replaces $Q$ in $R$, and $d-\tau$ replaces $d$ in the force. With the ion held at 2 Å, the force is $+0.024$ eV/Å for $w=0$, $+0.012$ for $w=0.1$, $-0.008$ for $w=0.3$ and $-0.059$ for $w=1$. Moderate leakage turns repulsion into attraction there.

Some other omissions can be estimated too, while chemical bonding and the atomic structure of the interface lie outside the model. With the ion at $d^*$, the potential at the wall shifts electron energies by 0.59 eV, about 11% of the Fermi energy of 5.57 eV, so linear screening is tolerable there. Closer in it becomes rough: with the ion at 1 Å the shift is 2.7 eV, about half the Fermi energy. At wave number $\kappa$ the Lindhard response is 19% weaker than the Thomas-Fermi one; with a Lindhard metal and a mirror-reflecting wall, $d^*$ moves from 3.1 to about 3.4 Å and the minimum from $-0.058$ to $-0.054$ eV. A depletion field of 0.001 eV/Å per unit charge (0.1 MV/cm) changes the energy over $d^*$ by 0.003 eV and moves $d^*$ by less than 0.2 Å. If it pushes the ion away from the metal, however, it outweighs the attraction beyond about 18 Å. A Debye length of 100 Å barely moves $d^*$, but it makes the well about 0.01 eV shallower. A mobile hole of rough mass 0.6 is another matter: confining it to a width of order $d^*$ costs an energy of order $1/(2m{d^*}^2)$, here 0.65 eV, far more than the well depth. If its wave function vanishes at the wall, the hole's lowest state in this potential is bound by only about 0.007 eV and lies on average some 50 Å away. The result concerns fixed ions. For an ion able to migrate at room temperature, the well of 0.058 eV would be only about twice the thermal energy of 0.026 eV.

**Q.** What would I change to make the repulsion reach further?

**A.** Within the sharp-wall model, raise $\varepsilon$ or lower $\kappa$, since $d^*$ grows as $\varepsilon/\kappa$ at high permittivity. The price is a weaker effect: at fixed $\kappa d/\varepsilon$ the energies scale as $\kappa/\varepsilon^2$. Lowering $\kappa$ also has little room, because it takes a more dilute metal. At $\varepsilon=7$, going from $r_s=3$ to 5.6 bohr moves $d^*$ only from 3.1 to 4.3 Å, while the energy shift at the wall, with the ion at $d^*$, rises from 11% to 27% of the Fermi energy, so linear screening becomes less reliable. Leakage works against the repulsion, but a higher permittivity can partly make up for it. In the layer model with $w=1$ and the metal of the example, no repulsion was found outside the layer for $\varepsilon=7$, while for $\varepsilon=28$ the energy minimum lies about 4.3 Å from the wall. The distance depends on the shape of the layer: if the extra screening instead decays as $e^{-z/\tau}$ from the same value at the wall, the minimum lies at about 3.4 Å for $\varepsilon=28$ and at about 1.15 Å for $\varepsilon=7$. At $\varepsilon=28$ the well is only 0.010 eV deep for the step layer and 0.013 eV for the decaying one, less than the thermal energy at room temperature. These are trends of the model, not predictions for a particular contact. The numerical output lists the energies and forces at further distances.

## Calculated quantities

```
Semiconductor permittivity (rough, Cu2O): 7.0
Metal density parameter r_s: 3.0 bohr
Lattice constant (rough): 4.3 angstrom
Metal Fermi wave number: 1.2089 1/angstrom
Metal Fermi energy: 5.568 eV
Thomas-Fermi wave number kappa: 1.7055 1/angstrom
Screening length 1/kappa: 0.5863 angstrom
Length eps/kappa: 4.104 angstrom
Wave number k0 where R = 0: 0.2462 1/angstrom
R at k0/3 and at 3 k0: -0.4966, 0.4711
R for k to infinity: 0.7500
Energy zero at d: 1.201 angstrom = 0.1201 nm
Force zero at d*: 3.128 angstrom = 0.3128 nm
Energy at d*: -0.05824 eV
High-eps constants d*kappa/eps, force and energy zero: 0.7798, 0.3050
High-eps estimate of d* here: 3.201 angstrom
Mobile-charge energy at the wall: -0.8499 eV
d (angstrom): total, bound part, mobile part, ideal image (eV); force (eV/angstrom)
    0.5:   0.30282   0.77141  -0.46859  -1.02855;   1.20980
    1.0:   0.03424   0.38570  -0.35146  -0.51427;   0.21827
    2.0:  -0.04898   0.19285  -0.24183  -0.25714;   0.02363
    3.0:  -0.05818   0.12857  -0.18675  -0.17142;   0.00101
    5.0:  -0.05257   0.07714  -0.12971  -0.10285;  -0.00410
   10.0:  -0.03593   0.03857  -0.07450  -0.05143;  -0.00242
   30.0:  -0.01507   0.01286  -0.02792  -0.01714;  -0.00044
Shifted-image energy at 30 angstrom: -0.01508 eV
Finite differences / formula at 0.938 angstrom: 0.04890 / 0.04891 eV
Finite differences / formula at 6.255 angstrom: -0.04754 / -0.04753 eV
Largest error of R against finite differences: 2.4e-05
Valence electrons per cell in dispersion model: 16
Valence screening wave number: 2.089 1/angstrom
With dispersion, energy at d (angstrom):
    0.0:   0.73986 eV
    0.5:   0.03653 eV
    1.0:   0.04742 eV
    2.0:  -0.00277 eV
    3.0:  -0.02586 eV
    5.0:  -0.03505 eV
   10.0:  -0.02924 eV
With dispersion, energy minimum: -0.03509 eV at 5.236 angstrom
Leakage length for a 1.0 eV barrier: 0.976 angstrom
Force at 2 angstrom for relative screening weight of the leakage layer:
  weight 0.0:   0.02363 eV/angstrom
  weight 0.1:   0.01188 eV/angstrom
  weight 0.3:  -0.00842 eV/angstrom
  weight 1.0:  -0.05907 eV/angstrom
Lindhard / Thomas-Fermi response at q = kappa: 0.813
Electron energy shift at the wall for d*: 0.593 eV
Hole mass (rough): 0.6 electron masses
Hole confinement energy scale at d*: 0.649 eV
Thermal energy at 300 K: 0.0259 eV
Debye length at 1e-07 carriers/angstrom^3: 100.0 angstrom
Energy over d* in a field of 0.001 eV/angstrom per unit charge: 0.00313 eV
```
